# The hybridization-expansion segment algorithm for the Anderson impurity model: test program

```python
# Hybridization-expansion segment algorithm for the Anderson impurity model
#   H = ed(nu+nd) + U nu nd + sum_p ep c+c + Hhyb,  Hhyb = sum_p Vp (d+ c + c+ d).
# A configuration has, per spin, creation times s_i and annihilation times e_j.
#   Delta(tau) = -sum Vp^2 exp(-ep tau)/(1+exp(-beta ep)) on (0,beta), antiperiodic
#   D_ij = Delta(s_i-e_j), M = D^-1, L occupied time, O up-down overlap, k number of pairs
# Under test:
#   weight w = exp(-ed L - U O) prod eta det D > 0  (eta=-1 if a segment wraps around beta)
#   insertion ratio r = Delta(s-e) - R M Q, removal ratio M_ji, ordering sign sgn(e-s)
#   G(iw) = -(1/beta) < sum M_ji exp(iw(e_j-s_i)) >,   G(tau) = -<T d(tau) d+(0)>
#   <k> = -beta<Hhyb>/2 = -sum_{spin,n} Delta G,  var k = <k>/2 + (beta/4) int <dH(tau) dH>
#   DMFT: E_kin per site = <Hhyb>/2.
# Independent side: Fock-space traces, exact diagonalization, quadrature. Energies eV, times 1/eV.
import random
from math import exp
import numpy as np
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.constants import physical_constants

U, ed, beta = 2.0, -0.8, 10.0
eb, Vb = (-0.5, 0.7), (0.5, 0.6)
kB = physical_constants['Boltzmann constant in eV/K'][0]
e1, e2 = eb
a1, a2 = (v*v/(1 + exp(-beta*x)) for v, x in zip(Vb, eb))
rng = random.Random(2718)
rand = rng.random

def delta(t):
    if t > 0:
        return -(a1*exp(-e1*t) + a2*exp(-e2*t))
    t += beta
    return a1*exp(-e1*t) + a2*exp(-e2*t)

def delta_iw(w):
    return sum(v*v/(1j*w - x) for v, x in zip(Vb, eb))

class Line:
    """One spin: unsorted starts s, ends e, M = D^-1, occ0 = occupation at tau=0+."""
    def __init__(self, s=(), e=(), occ0=False):
        self.s, self.e, self.occ0 = list(s), list(e), occ0
        self.M = np.linalg.inv(self.D()) if self.s else np.zeros((0, 0))
    def D(self):
        k = len(self.s)
        return np.array([[delta(a - b) for b in self.e] for a in self.s]).reshape(k, k)
    def filled(self, t):  # occupied time in [0,t]
        x = t if self.occ0 else 0.0
        for b in self.e:
            x += b if b < t else t
        for a in self.s:
            x -= a if a < t else t
        return x
    def overlap(self, a, l):
        b = a + l
        if b <= beta:
            return self.filled(b) - self.filled(a)
        return self.filled(beta) - self.filled(a) + self.filled(b - beta)
    def schur(self, sn, en):
        Q = np.array([delta(a - en) for a in self.s])
        R = np.array([delta(sn - b) for b in self.e])
        MQ = self.M @ Q
        return delta(sn - en) - float(R @ MQ), MQ, R
    def insert(self, sn, en, r, MQ, R):
        k = len(self.s); RM = R @ self.M
        N = np.empty((k + 1, k + 1))
        N[:k, :k] = self.M + np.outer(MQ, RM)/r
        N[:k, k] = -MQ/r; N[k, :k] = -RM/r; N[k, k] = 1/r
        self.M = N; self.s.append(sn); self.e.append(en)
        self.occ0 = min(self.e) < min(self.s)
    def remove(self, i, j, anti):
        M = self.M - np.outer(self.M[:, i], self.M[j, :])/self.M[j, i]
        M[j, :] = M[-1, :]; M[:, i] = M[:, -1]
        self.M = M[:-1, :-1].copy()
        self.s[i] = self.s[-1]; self.s.pop(); self.e[j] = self.e[-1]; self.e.pop()
        self.occ0 = (min(self.e) < min(self.s)) if self.s else anti

def both_filled(up, dn):
    return (sum(dn.filled(b) for b in up.e) - sum(dn.filled(a) for a in up.s)
            + (dn.filled(beta) if up.occ0 else 0.0))

def move(ln, other, add, anti, force=False):
    """Returns (signed weight ratio, accepted) or None if the proposal is impossible."""
    A, B = (ln.e, ln.s) if anti else (ln.s, ln.e)
    k = len(A); sg = 1.0 if anti else -1.0
    if add:
        t0 = beta*rand()
        if k == 0:
            if ln.occ0 != anti:
                return None
            lmax = beta
        else:
            lmax = min([(x - t0) % beta for x in A])
            if min([(x - t0) % beta for x in B]) < lmax:
                return None
        l = lmax*rand(); t1 = (t0 + l) % beta
        sn, en = (t1, t0) if anti else (t0, t1)
        r, MQ, R = ln.schur(sn, en)
        ratio = (r if en > sn else -r)*exp(sg*(ed*l + U*other.overlap(t0, l)))
        ok = force or rand() < beta*lmax/(k + 1)*ratio
        if ok:
            ln.insert(sn, en, r, MQ, R)
        return ratio, ok
    if k == 0:
        return None
    a = int(k*rand()); t0 = A[a]
    dist = [(x - t0) % beta for x in B]
    l = min(dist); b = dist.index(l)
    lmax = min([((x - t0) % beta) or beta for x in A])
    i, j = (b, a) if anti else (a, b)
    m = float(ln.M[j, i])
    ratio = (m if ln.e[j] > ln.s[i] else -m)*exp(-sg*(ed*l + U*other.overlap(t0, l)))
    ok = force or rand() < k/(beta*lmax)*ratio
    if ok:
        ln.remove(i, j, anti)
    return ratio, ok

def segment_weight(up, dn):  # labels must pair each start with its own end
    w = exp(-ed*(up.filled(beta) + dn.filled(beta)) - U*both_filled(up, dn))
    for ln in (up, dn):
        if ln.s:
            w *= np.linalg.det(ln.D())*(-1 if ln.occ0 else 1)
    return w

def g_estimate(ln, w):
    x = np.subtract.outer(ln.e, ln.s)
    return -(np.exp(1j*w[:, None]*x.ravel()) @ ln.M.ravel())/beta, x

# Fock space: modes (d,c1,c2) up, then (d,c1,c2) down, Jordan-Wigner matrices
def mode(m):
    X = np.eye(1)
    for q in range(6):
        X = np.kron(X, np.diag([1., -1.]) if q < m else
                    (np.array([[0., 1.], [0., 0.]]) if q == m else np.eye(2)))
    return X
c = [mode(m) for m in range(6)]
num = [x.T @ x for x in c]
Hloc = ed*(num[0] + num[3]) + U*num[0] @ num[3]
H0 = Hloc + sum(eb[p]*(num[1 + p] + num[4 + p]) for p in range(2))
hin = [sum(Vb[p]*c[3*s].T @ c[3*s + 1 + p] for p in range(2)) for s in range(2)]
Hin = hin[0] + hin[1]; Hhyb = Hin + Hin.T; H = H0 + Hhyb
E0 = np.diag(H0).copy()
Zbath = ((1 + exp(-beta*e1))*(1 + exp(-beta*e2)))**2

def fock(up, dn, cut=None):
    """Dyson-series integrand / Zbath; cut=(i,j) makes up vertices s_i, e_j bare d+, d."""
    ops, proj = [], np.ones(64)
    for sp, ln in enumerate((up, dn)):
        nd = np.diag(num[3*sp]); proj = proj*(nd if ln.occ0 else 1 - nd)
        for i, t in enumerate(ln.s):
            ops.append((t, c[0].T if cut and sp == 0 and i == cut[0] else -hin[sp]))
        for j, t in enumerate(ln.e):
            ops.append((t, c[0] if cut and sp == 0 and j == cut[1] else -hin[sp].T))
    X, tp = np.diag(proj), 0.0
    for t, op in sorted(ops, key=lambda o: o[0]):
        X = op @ (np.exp(-(t - tp)*E0)[:, None]*X); tp = t
    tr = float(np.exp(-(beta - tp)*E0) @ np.diag(X))/Zbath
    return -tr if cut and up.e[cut[1]] < up.s[cut[0]] else tr

# Delta(tau) transforms into Delta(iw)
w0 = np.pi/beta
ft = (quad(lambda t: delta(t)*np.cos(w0*t), 1e-14, beta)[0]
      + 1j*quad(lambda t: delta(t)*np.sin(w0*t), 1e-14, beta)[0])
assert abs(ft - delta_iw(w0)) < 1e-8

# weight, positivity and cut-line estimator, configuration by configuration
def random_line(k):
    t = sorted(beta*rand() for _ in range(2*k)); occ = rand() < 0.5
    if occ and k:
        ends = t[0::2]
        return Line(t[1::2], ends[1:] + ends[:1], True)
    return Line(t[0::2], t[1::2], occ)
for trial in range(120):
    up, dn = random_line(1 + trial % 5), random_line(trial % 4)
    w, f = segment_weight(up, dn), fock(up, dn)
    assert f > 0 and abs(w/f - 1) < 1e-8
    for _ in range(3):
        cut = (rng.randrange(len(up.s)), rng.randrange(len(up.s)))
        assert abs(fock(up, dn, cut)/w - up.M[cut[1], cut[0]]) < 1e-8*np.abs(up.M).max()

# signed move ratios and fast updates
ls = [Line(), Line()]; f = fock(*ls); seen = {}
for _ in range(500):
    sp, add, anti = rand() < 0.5, rand() < 0.65, rand() < 0.5
    out = move(ls[sp], ls[1 - sp], add, anti, force=True)
    if out:
        fn = fock(*ls)
        assert abs(out[0]*f/fn - 1) < 1e-6
        f = fn; seen[add, anti] = seen.get((add, anti), 0) + 1
        if ls[sp].s:
            inv = np.linalg.inv(ls[sp].D())
            assert np.abs(inv - ls[sp].M).max() < 1e-6*np.abs(inv).max()
            ls[sp].M = inv
assert len(seen) == 4 and min(seen.values()) > 10

# exact diagonalization; chain form with non-positive off-diagonal elements
E, P = np.linalg.eigh(H)
V2 = sum(v*v for v in Vb)
c1 = sum(v*v*x for v, x in zip(Vb, eb))/V2
t1 = np.sqrt(sum(v*v*x*x for v, x in zip(Vb, eb))/V2 - c1**2); c2 = e1 + e2 - c1
hop = sum(-np.sqrt(V2)*c[o].T @ c[o + 1] - t1*c[o + 1].T @ c[o + 2] for o in (0, 3))
Hch = Hloc + c1*(num[1] + num[4]) + c2*(num[2] + num[5]) + hop + hop.T
assert np.abs(np.linalg.eigvalsh(Hch) - E).max() < 1e-11 and hop.max() <= 0

Es = E - E[0]; p = np.exp(-beta*Es); Z = p.sum(); p /= Z
rot = lambda A: P.T @ A @ P
Hh = rot(Hhyb); Ehyb = p @ np.diag(Hh)
n_ex, d_ex = p @ np.diag(rot(num[0])), p @ np.diag(rot(num[0] @ num[3]))
d2 = rot(c[0])**2; wt = d2*(p[:, None] + p[None, :]); keep = wt > 1e-16
dE = Es[:, None] - Es[None, :]
G_ex = lambda w: (wt[keep]/(1j*w[:, None] + dE[keep])).sum(1)
wn = (2*np.arange(1500) + 1)*np.pi/beta
k_mats = -2*(2*np.sum((delta_iw(wn)*G_ex(wn)).real + V2/wn**2) - V2*beta**2/4)
ta, tb = 4.0, 6.0
Gwin_ex = quad(lambda t: -np.exp(-(beta - t)*Es) @ d2 @ np.exp(-t*Es)/Z, ta, tb)[0]/(tb - ta)
deg = np.abs(dE) < 1e-9
ker = np.where(deg, beta*p[:, None], (p[None, :] - p[:, None])/np.where(deg, 1, dE))
chi = np.sum(Hh**2*ker) - beta*Ehyb**2
var_formula = -beta*Ehyb/4 + beta*chi/4
# order distribution from the generating function Z(z) = Tr exp(-beta(H0 + z Hin + Hout))
Nz = 64
Zz = [np.trace(expm(-beta*(H0 - E[0]*np.eye(64) + np.exp(2j*np.pi*m/Nz)*Hin + Hin.T)))
      for m in range(Nz)]
Pk = np.fft.fft(Zz).real/Nz/Z; ks = np.arange(Nz)
k_ex = Pk @ ks; var_ex = Pk @ ks**2 - k_ex**2
assert abs(Pk[0] - np.exp(-beta*(E0 - E[0])).sum()/Z) < 1e-10 and Pk.min() > -1e-10
assert abs(k_ex + beta*Ehyb/2) < 1e-7 and abs(k_mats - k_ex) < 1e-6
assert abs(var_ex - var_formula) < 1e-5

print(f"U = {U} eV, ed = {ed} eV, beta = {beta} 1/eV (T = {1/(kB*beta):.1f} K)")
print(f"bath levels {eb} eV, couplings {Vb} eV, sum V^2 = {V2:.4f} eV^2")
print(f"chain form: V = {np.sqrt(V2):.4f}, e1 = {c1:.4f}, t1 = {t1:.4f}, e2 = {c2:.4f} eV")
print(f"Delta(0+) = {delta(1e-12):.5f}, Delta(beta/2) = {delta(5.0):.5f} eV^2")
print(f"Delta(iw0) = {delta_iw(w0):.5f} eV, w0 = {w0:.5f} eV")
up, dn = Line([1., 5.], [3., 8.]), Line([6.], [2.], True)
w = segment_weight(up, dn)
print(f"config up s={up.s} e={up.e}, down s={dn.s} e={dn.e} (1/eV)")
print("D_up rows (eV^2):", np.round(up.D(), 5).tolist())
print("M_up rows (eV^-2):", np.round(up.M, 4).tolist())
print(f"det D_up = {np.linalg.det(up.D()):.6e} eV^4, D_down = {dn.D()[0, 0]:.5f} eV^2")
print(f"L_up = {up.filled(beta):.2f}, L_down = {dn.filled(beta):.2f}, O = {both_filled(up, dn):.2f} 1/eV")
print(f"weight: segments {w:.6e}, Fock trace {fock(up, dn):.6e} eV^6")
print(f"G_up(iw0) estimate of this config = {g_estimate(up, wn[:1])[0][0]:.4f} 1/eV")
sn, en = 8.5, 9.5; lmax = min((x - sn) % beta for x in up.s)
r, MQ, R = up.schur(sn, en); ov = dn.overlap(sn, en - sn); loc = exp(-ed*(en - sn) - U*ov)
print(f"insert up ({sn},{en}): lmax = {lmax:.2f}, overlap = {ov:.2f} 1/eV")
print(f"Delta(s-e) = {delta(sn - en):.5f}, RMQ = {R @ MQ:.5f}, r = {r:.5f} eV^2")
f_old = fock(up, dn); up.insert(sn, en, r, MQ, R)
assert abs(fock(up, dn)/f_old/(r*loc) - 1) < 1e-9
print(f"local factor = {loc:.5f}, w'/w = {r*loc:.5f} eV^2, acceptance = {beta*lmax/3*r*loc:.4f}")
print(f"exact <Hhyb> = {Ehyb:.6f} eV")
print(f"<k>: -beta<Hhyb>/2 = {-beta*Ehyb/2:.6f}, Matsubara = {k_mats:.6f}, from P(k) = {k_ex:.6f}")
print(f"int <dH dH> dtau = {chi:.6f} eV; var k: formula {var_formula:.5f}, from P(k) {var_ex:.5f}")
for b in (20.0, 40.0):
    q = np.exp(-b*Es); q /= q.sum()
    print(f"beta = {b} 1/eV: <Hhyb> = {q @ np.diag(Hh):.5f} eV, <k> = {-b*(q @ np.diag(Hh))/2:.4f}")

# Markov chain
ls = [Line(), Line()]; nb, ns, every = 40, 5000, 10
for _ in range(5000):
    sp = rand() < 0.5; move(ls[sp], ls[1 - sp], rand() < 0.5, rand() < 0.5)
hist, obs = np.zeros((nb, Nz)), np.zeros((nb, 9))
w3 = wn[:3]; acc = 0; neg = 0; drift = 0.0
for b in range(nb):
    h = [0]*Nz; g = np.zeros(3, complex); nn = dd = gw = 0.0
    for it in range(ns):
        sp = rand() < 0.5
        out = move(ls[sp], ls[1 - sp], rand() < 0.5, rand() < 0.5)
        if out:
            acc += out[1]; neg += out[0] < -1e-10
        h[len(ls[0].s) + len(ls[1].s)] += 1
        if it % every == 0:
            nn += ls[0].filled(beta) + ls[1].filled(beta); dd += both_filled(*ls)
            for ln in ls:
                if ln.s:
                    gi, x = g_estimate(ln, w3); g += gi; xm = x % beta
                    gw -= np.sum(np.sign(x)*ln.M*((xm > ta) & (xm < tb)))/(beta*(tb - ta))
    nm = ns//every; hist[b] = np.array(h)/ns
    obs[b] = [nn/(2*beta*nm), dd/(beta*nm), gw/(2*nm), *(g.real/(2*nm)), *(g.imag/(2*nm))]
    for ln in ls:
        if ln.s:
            D = ln.D(); drift = max(drift, np.abs(ln.M @ D - np.eye(len(D))).max())
            ln.M = np.linalg.inv(D)
assert neg == 0 and drift < 1e-6
stat = lambda x: (x.mean(), x.std(ddof=1)/np.sqrt(nb))
def compare(label, x, exact, unit=""):  # 4 standard errors of 40 bin means
    m, s = stat(x)
    print(f"{label}: MC {m:.4f} +- {s:.4f}, exact {exact:.4f} {unit}")
    assert abs(m - exact) < 4*s
    return m, s
print(f"MC steps = {nb*ns}, acceptance = {acc/(nb*ns):.3f}, negative ratios = {neg}")
print(f"largest |M D - 1| at the end of a bin of {ns} steps = {drift:.1e}")
m1, m2 = hist @ ks, hist @ ks**2
km, ke = compare("<k>", m1, k_ex)
assert ke < 0.03*k_ex
print(f"<Hhyb> from MC order = {-2*km/beta:.4f} +- {2*ke/beta:.4f} eV")
jk = (m2.sum() - m2)/(nb - 1) - ((m1.sum() - m1)/(nb - 1))**2
vm, ve = m2.mean() - km**2, np.sqrt((nb - 1)*jk.var())
print(f"var k: MC {vm:.3f} +- {ve:.3f}, exact {var_ex:.3f}")
assert abs(vm - var_ex) < 4*ve
print(f"P(0) exact = {Pk[0]:.5f}")
for k in range(1, 12):
    if Pk[k] > 0.01:
        compare(f"P({k})", hist[:, k], Pk[k])
compare("<n> per spin", obs[:, 0], n_ex)
compare("<nu nd>", obs[:, 1], d_ex)
compare(f"G(tau) mean over ({ta},{tb}) 1/eV", obs[:, 2], Gwin_ex)
G3 = G_ex(w3)
for n in range(3):
    compare(f"Re G(iw{n})", obs[:, 3 + n], G3[n].real, "1/eV")
    m, s = compare(f"Im G(iw{n})", obs[:, 6 + n], G3[n].imag, "1/eV")
    assert s < 0.05*abs(G3[n].imag)

# Bethe lattice: U=0 impurity problem is the end site of a long chain with hopping t
t, mu, N = 0.5, 0.2, 400
ec, vc = np.linalg.eigh(-t*(np.eye(N, k=1) + np.eye(N, k=-1)))
fermi = lambda x: 1/(np.exp(beta*(x - mu)) + 1)
Ehyb_b = 2*2*(-t)*np.sum(vc[0]*vc[1]*fermi(ec))
th = (np.arange(4000) + 0.5)*np.pi/4000
eps, rho = 2*t*np.cos(th), 2*np.sin(th)**2/4000
Ekin = 2*np.sum(rho*eps*fermi(eps))
assert abs(Ehyb_b - 2*Ekin) < 1e-9
zeta = 1j*w0 + mu - U*U/(4j*w0)  # a frequency-dependent self-energy
Gl = np.sum(rho/(zeta - eps))
assert abs(np.sum(rho*eps/(zeta - eps)) - t*t*Gl*Gl) < 1e-10
print(f"Bethe U=0: t = {t} eV, mu = {mu} eV, chain of {N} sites")
print(f"<Hhyb> = {Ehyb_b:.6f} eV, E_kin = {Ekin:.6f} eV, <k> = {-beta*Ekin:.5f}")
print("checks complete")
```

It prints:

```
U = 2.0 eV, ed = -0.8 eV, beta = 10.0 1/eV (T = 1160.5 K)
bath levels (-0.5, 0.7) eV, couplings (0.5, 0.6) eV, sum V^2 = 0.6100 eV^2
chain form: V = 0.7810, e1 = 0.2082, t1 = 0.5902, e2 = -0.0082 eV
Delta(0+) = -0.36135, Delta(beta/2) = -0.03125 eV^2
Delta(iw0) = -0.06959-0.41735j eV, w0 = 0.31416 eV
config up s=[1.0, 5.0] e=[3.0, 8.0], down s=[6.0] e=[2.0] (1/eV)
D_up rows (eV^2): [[0.09268, 0.05154], [-0.09324, 0.05809]]
M_up rows (eV^-2): [[5.7006, -5.0583], [9.1506, 9.0958]]
det D_up = 1.018979e-02 eV^4, D_down = -0.03424 eV^2
L_up = 5.00, L_down = 6.00, O = 3.00 1/eV
weight: segments 5.736696e-03, Fock trace 5.736696e-03 eV^6
G_up(iw0) estimate of this config = -0.0487-2.1086j 1/eV
insert up (8.5,9.5): lmax = 2.50, overlap = 1.00 1/eV
Delta(s-e) = 0.15128, RMQ = -0.40048, r = 0.55176 eV^2
local factor = 0.30119, w'/w = 0.16619 eV^2, acceptance = 1.3849
exact <Hhyb> = -1.012622 eV
<k>: -beta<Hhyb>/2 = 5.063110, Matsubara = 5.063110, from P(k) = 5.063110
int <dH dH> dtau = 0.958215 eV; var k: formula 4.92709, from P(k) 4.92709
beta = 20.0 1/eV: <Hhyb> = -0.97568 eV, <k> = 9.7568
beta = 40.0 1/eV: <Hhyb> = -0.95493 eV, <k> = 19.0987
MC steps = 200000, acceptance = 0.298, negative ratios = 0
largest |M D - 1| at the end of a bin of 5000 steps = 1.0e-15
<k>: MC 5.1251 +- 0.0439, exact 5.0631 
<Hhyb> from MC order = -1.0250 +- 0.0088 eV
var k: MC 4.924 +- 0.086, exact 4.927
P(0) exact = 0.00904
P(1): MC 0.0343 +- 0.0024, exact 0.0354 
P(2): MC 0.0764 +- 0.0033, exact 0.0788 
P(3): MC 0.1260 +- 0.0033, exact 0.1281 
P(4): MC 0.1626 +- 0.0026, exact 0.1655 
P(5): MC 0.1747 +- 0.0022, exact 0.1755 
P(6): MC 0.1580 +- 0.0026, exact 0.1548 
P(7): MC 0.1179 +- 0.0023, exact 0.1147 
P(8): MC 0.0739 +- 0.0021, exact 0.0718 
P(9): MC 0.0401 +- 0.0017, exact 0.0384 
P(10): MC 0.0188 +- 0.0010, exact 0.0176 
<n> per spin: MC 0.4739 +- 0.0008, exact 0.4734 
<nu nd>: MC 0.1029 +- 0.0014, exact 0.1018 
G(tau) mean over (4.0,6.0) 1/eV: MC -0.1261 +- 0.0028, exact -0.1283 
Re G(iw0): MC -0.0232 +- 0.0042, exact -0.0218 1/eV
Im G(iw0): MC -0.9790 +- 0.0126, exact -0.9717 1/eV
Re G(iw1): MC -0.0092 +- 0.0051, exact -0.0124 1/eV
Im G(iw1): MC -0.5979 +- 0.0071, exact -0.5859 1/eV
Re G(iw2): MC -0.0195 +- 0.0050, exact -0.0145 1/eV
Im G(iw2): MC -0.4480 +- 0.0065, exact -0.4512 1/eV
Bethe U=0: t = 0.5 eV, mu = 0.2 eV, chain of 400 sites
<Hhyb> = -0.760838 eV, E_kin = -0.380419 eV, <k> = 3.80419
checks complete
```
